# Concavity of the constrained-DFT functional for an electron on an oxide defect

Let $E[\rho]$ be the energy functional of a silicon/oxide system with a fixed total number of electrons, and let $w(\mathbf r)$ be a fixed weight that selects the neighbourhood of an oxide defect. The population of that neighbourhood is

$$N[\rho]=\int w(\mathbf r)\,\rho(\mathbf r)\,d^3r .$$

We want the lowest energy with $N[\rho]=N_c$, where $N_c$ is the population that corresponds to an extra electron on the defect rather than in the silicon:

$$E_c=\min_{\rho:\,N[\rho]=N_c}E[\rho].$$

Constrained density-functional theory adds a potential $Vw(\mathbf r)$ and minimises without the constraint:

$$W(V)=\min_\rho\{E[\rho]+V(N[\rho]-N_c)\}.\tag{1}$$

Here $V$ is an energy per electron, and a negative $V$ attracts electrons to the defect. The minimum is global, and the set of admissible states does not depend on $V$. We assume that a minimiser exists at each $V$ and write $N(V)$ for its population.

For one fixed $\rho$, the expression in braces is a straight line in $V$, with slope $N[\rho]-N_c$. A minimum of straight lines is concave. To see this, take $V=aV_1+(1-a)V_2$ with $0\le a\le1$, and let $\rho$ be the minimiser at $V$. Since $E=aE+(1-a)E$,

$$W(V)=a\{E[\rho]+V_1(N[\rho]-N_c)\}+(1-a)\{E[\rho]+V_2(N[\rho]-N_c)\}.$$

The first brace is at least $W(V_1)$ and the second at least $W(V_2)$, because $\rho$ is a permitted trial state at both potentials. Therefore

$$W(V)\ge aW(V_1)+(1-a)W(V_2).\tag{2}$$

Nothing was assumed about the convexity or smoothness of $E$. The same proof holds at finite temperature if $E$ is replaced by the free energy of an ensemble, since the expression is still linear in $V$.

The link with the constraint comes from using the minimiser at $V$ as a trial state at another potential $V'$:

$$W(V')\le W(V)+(V'-V)\,[N(V)-N_c].\tag{3}$$

Put $V'=V+\delta$ with $\delta>0$. This gives an upper bound on the difference quotient. Exchanging the roles of the two potentials gives a lower bound, so that

$$N(V+\delta)-N_c\le\frac{W(V+\delta)-W(V)}{\delta}\le N(V)-N_c.\tag{4}$$

The outer members show that $N(V)$ never rises as $V$ rises. If $N$ is continuous at $V$, the two bounds meet as $\delta\to0$. The same argument from the other side then gives

$$W'(V)=N(V)-N_c.\tag{5}$$

States that obey the constraint are also permitted in (1), and for them the term in $V$ vanishes. Hence $W(V)\le E_c$ for every $V$. Suppose now that a minimiser at $V^*$ has $N=N_c$. Its energy is $W(V^*)$, and it is a permitted state in the definition of $E_c$, so $W(V^*)\ge E_c$. The two inequalities together give

$$W(V^*)=E_c=\max_V W(V).\tag{6}$$

The constraint potential is then found by maximisation, although each evaluation of $W$ is a minimisation over electronic states.

The converse needs a condition. If $N(V)$ is continuous and takes values on both sides of $N_c$, it passes through $N_c$, and (6) applies. If $N(V)$ jumps across $N_c$, then $W$ has a kink there: its slope changes from positive to negative without a point at which (5) vanishes. The function is still concave and still has a maximum, but the maximum can lie below $E_c$. A target can also be out of range. In a system with a single electron, if $w$ selects a region and every minimiser has a tail outside it, the electron cannot be confined fully to the region at finite $V$, and the target $N_c=1$ has no maximiser at finite $V$.

The curvature of $W$ shows how the electrons respond and supplies a Newton step for the search. Take a Kohn–Sham determinant with real spin orbitals, a local or semilocal functional, and a stable, non-degenerate minimum at $V$. Let $i,j$ label occupied and $a,b$ empty orbitals. A small rotation changes the occupied orbitals to

$$\phi_i\to\phi_i+\sum_a x_{ai}\phi_a-\tfrac12\sum_{aj}x_{ai}x_{aj}\phi_j+\dots,$$

where the last term keeps them orthonormal to second order. The first-order density change is $\delta\rho=2\sum_{ai}x_{ai}\phi_a\phi_i$, so the population changes by

$$\delta N=\sum_{ai}b_{ai}x_{ai},\qquad b_{ai}=2w_{ai}=2\langle\phi_a|w|\phi_i\rangle .$$

At the minimum the energy has no linear term in $x$. Its quadratic term is $\tfrac12x^TBx$ and has two sources. Moving weight $x_{ai}^2$ from $i$ to $a$ in the fixed Kohn–Sham potential costs $(\varepsilon_a-\varepsilon_i)x_{ai}^2$. The change of that potential contributes $\tfrac12\iint\delta\rho\,f\,\delta\rho$, where $f$ is the Hartree-exchange-correlation kernel. Inserting $\delta\rho$ gives

$$B_{ai,bj}=2(\varepsilon_a-\varepsilon_i)\delta_{ab}\delta_{ij}+4\langle\phi_a\phi_i|f|\phi_b\phi_j\rangle .$$

Now change $V$ by $\delta$. To second order in $\delta$,

$$W(V+\delta)=W(V)+\delta[N(V)-N_c]+\min_x\left\{\tfrac12x^TBx+\delta\,b^Tx\right\}.$$

The second-order part of $\delta N$ is left out because $x$ is itself of order $\delta$, which makes that contribution of order $\delta^3$. The minimum is at $x=-\delta B^{-1}b$, and its value is $-\tfrac12\delta^2b^TB^{-1}b$. Consequently

$$W''(V)=\frac{dN}{dV}=-b^TB^{-1}b\le0.\tag{7}$$

The sign follows from stability, which makes $B$ positive. If the Kohn–Sham potential is frozen, the kernel is dropped and (7) becomes

$$W''_{\rm frozen}=2\sum_{ai}\frac{|w_{ai}|^2}{\varepsilon_i-\varepsilon_a}.\tag{8}$$

This also has the right sign when the empty levels lie above the occupied ones, but it is not the curvature of the self-consistent $W$. If the kernel term is positive, it makes $B$ larger and $B^{-1}$ smaller, so the true curvature is weaker than (8). The Hartree part acts in this direction; exchange and correlation can oppose it.

A molecule with a silicon–oxygen bond shows the difference for an actual density functional. For SiO at a chosen bond length of 1.51 Å, in the LDA with the 6-31G basis, let $N$ be the Löwdin population of silicon, core electrons included. This population is linear in the one-electron density matrix, with an operator in place of the function $w(\mathbf r)$. The relations above use only this linearity, so they still hold, with $w_{ai}$ the matrix element of that operator. As $V$ goes from $-2.72$ to $2.72$ eV, the population falls from 13.75 to 13.29. Inequality (3) holds for every pair of the five potentials calculated. At $V=0$, separate self-consistent calculations give $dN/dV=-0.0859$ per eV, and so does (7). The frozen formula gives $-0.296$ per eV, larger in magnitude by a factor of 3.4. These values are not converged in the basis, on which the Löwdin population itself depends. With 6-31G* the self-consistent and frozen curvatures are $-0.083$ and $-0.262$ per eV, a factor of 3.2, and with cc-pVTZ they are $-0.077$ and $-0.215$ per eV, a factor of 2.8; the population at $V=0$ moves from 13.52 in 6-31G to 13.97 in cc-pVTZ. The numbers therefore test the relations at this level of theory and do not describe an oxide defect.

For the defect itself, consider one excess electron in one dimension, with the energy

$$E[\psi]=\langle\psi|h|\psi\rangle+\tfrac12Kn^2,\qquad n=\langle\psi|w|\psi\rangle.\tag{9}$$

The operator $h$ contains the kinetic energy and the potential of silicon, oxide and trap, and $w$ equals one in the defect region and zero elsewhere. The term in $K$ imitates the upward curvature in $n$ that the self-interaction error of a semilocal functional gives to the energy of a partly filled localised state. It does not reproduce the size of that error: for a hydrogen atom in PBE the error is close to zero at $n=1$ and about $-1.4$ eV at $n=\tfrac12$, nearer to the form $-\tfrac12Kn(1-n)$. The two forms differ by the linear term $\tfrac12Kn$, which shifts $V$ by $K/2$ and leaves the curvature unchanged. For a single electron the exact functional has no such term, since exchange cancels the Hartree self-energy.

Varying $E+Vn$ at fixed norm gives

$$(h+\lambda w)\psi=e\psi,\qquad\lambda=V+Kn,\tag{10}$$

because the derivative of $\tfrac12Kn^2$ with respect to $n$ is $Kn$. Let $e_0(\lambda)$ and $n_0(\lambda)$ be the lowest eigenvalue of $h+\lambda w$ and the population of its ground state. Applied to this linear problem, (4) shows that $n_0$ does not rise with $\lambda$. For $K\ge0$ the function $\lambda-Kn_0(\lambda)$ is therefore increasing, and since $n_0$ is continuous there is one solution $\lambda_*$ for each $V$. Call its population $n_*$.

That solution is the global minimum. For a trial state with population $n$, the inequality $\tfrac12K(n-n_*)^2\ge0$ gives $\tfrac12Kn^2\ge Knn_*-\tfrac12Kn_*^2$, and so

$$E[\psi]+Vn\ge\langle\psi|h+\lambda_*w|\psi\rangle-\tfrac12Kn_*^2\ge e_0(\lambda_*)-\tfrac12Kn_*^2 .$$

The ground state at $\lambda_*$ reaches this bound: its eigenvalue is $\langle h\rangle_*+(V+Kn_*)n_*$, and subtracting $\tfrac12Kn_*^2$ leaves $\langle h\rangle_*+Vn_*+\tfrac12Kn_*^2$. At fixed nuclei and $K\ge0$, the population in this model is thus continuous in $V$, and each target within its range is found by maximisation.

With $\chi_0=dn_0/d\lambda\le0$, differentiating $n=n_0(V+Kn)$ gives $n'=\chi_0(1+Kn')$, or

$$W''=\frac{\chi_0}{1-K\chi_0}.\tag{11}$$

This is the one-electron form of (7), and $\chi_0$ is the frozen curvature.

In the example the silicon is a flat box 6 nm long and the oxide is 2.5 nm thick, with a barrier of 3.1 eV. The masses are 0.92 and 0.50 electron masses. A trap 0.4 nm wide and 4.2 eV deep is centred 1.0 nm from the interface, and the defect region extends from 0.5 to 1.5 nm. We take $K=1.0$ eV. The equations are solved on a grid of 0.05 nm, and the values below belong to that grid. The lowest silicon level is at 0.011 eV, and the trap level, calculated with the silicon removed, is at 0.4605 eV. Without the grid, the square-well condition $k\tan(ka/2)=\kappa$ for a well of width $a=0.4$ nm puts the trap level at 0.480 eV. Energies that depend on the trap level, $V^*$ among them, therefore carry a grid error of about 0.02 eV. Of the values quoted below, a ten times finer grid moves $V^*$ from $-1.454$ to $-1.473$ eV, the position of the kink from 0.0465 to 0.027 eV, the tunnel splitting from 0.342 to 0.338 meV, and the frozen curvatures from $-1451$ and $-0.130$ to $-1464$ and $-0.139$ per eV. The relations being tested are unaffected, because they hold for the grid model as well. The isolated trap state has a population of 0.9951 in the defect region, the rest being in its tails. We take this value as $N_c$, since it describes a whole electron in the trap state. At $V=0$ and fixed nuclei the electron is in the silicon, with a population of about $2\times10^{-7}$ in the defect region.

Maximising $W$ gives $V^*=-1.454$ eV. The constraint gives the same value by another route: the ground state of $h+\lambda w$ has the target population at $\lambda=-0.4593$ eV, so

$$V^*=\lambda-KN_c=-0.4593-0.9951=-1.454\ \text{eV}.$$

The maximum is $W=0.9554$ eV. A direct minimisation over wavefunctions whose region population is held at $N_c$ gives the same energy, as (6) requires. The size of this energy can be understood from the isolated trap state, which satisfies the constraint and has energy $0.4605+\tfrac12(0.9951)^2=0.9556$ eV. Allowing the state to adjust lowers this by about 0.2 meV.

The curve is not symmetric about its maximum. Moving $V$ by 0.2 eV to $-1.654$ eV lowers $W$ by only 0.14 meV, because the trap is nearly full and $N$ rises only to 0.9960. Moving it to $-1.254$ eV lowers $W$ by 18.6 meV, and $N$ falls to 0.803.

In the partly filled range, $\lambda$ stays close to the value at which the trap and silicon levels meet. Then $V\approx\lambda-Kn$ with $\lambda$ almost constant, and $dN/dV\approx-1/K$. The populations 0.803 at $-1.254$ eV and 0.603 at $-1.054$ eV give a slope of $-0.999$ per eV. This gradual transfer is produced by the self-repulsion. For $K=0$ the potential needed would be $\lambda$ itself, $-0.459$ eV, and the electron would transfer within a range of $V$ set by the tunnel splitting.

The splitting at half transfer is $\Delta=0.342$ meV. With two levels equally mixed, and a trap state of population $p$ in the region, the matrix element of $w$ between them has magnitude $p/2$. The frozen curvature is then $-2(p/2)^2/\Delta=-p^2/(2\Delta)$, which for $p=0.995$ is about $-1450$ per eV. The full sum over states gives $-1451$ per eV, while (11) gives

$$W''=\frac{-1451}{1+1451}=-0.9993\ \text{per eV}.$$

The difference matters in a search. Half transfer occurs at $V=-0.9515$ eV, where the slope is $0.5-0.9951=-0.4951$. A Newton step changes $V$ by minus the slope divided by the curvature. With the frozen curvature the step is only $-0.0003$ eV. With the self-consistent one it is $-0.4955$ eV and leads to $-1.447$ eV, within 8 meV of the maximum. At the maximum itself the two curvatures are much closer, $-0.130$ and $-0.115$ per eV, because the levels are no longer in resonance.

Relaxation of the oxide can remove the continuity on which this search relies. Let $q$ be a dimensionless lattice coordinate with energy $E_R(q^2-2qn)$. Setting the derivative with respect to $q$ to zero gives $q=n$ and an energy of $-E_Rn^2$. Minimising over the electron and the lattice together therefore replaces $K$ by

$$K_{\rm eff}=K-2E_R.\tag{12}$$

The proof of (2) still holds, with $(\psi,q)$ in place of $\rho$, so $W$ remains concave. The proof that the population is continuous does not hold for negative $K_{\rm eff}$. With $E_R=1.0$ eV we have $K_{\rm eff}=-1.0$ eV, and the population jumps at $V=0.0465$ eV from 0.9964 to about $2\times10^{-7}$. The kink lies at positive $V$, so in this model the relaxed trap already holds the electron at $V=0$.

For a target of one half, the maximum of $W$ is $-0.0123$ eV, but the constrained energy is 0.1116 eV. The gap of 0.124 eV has a simple origin. Apart from tunnelling, $\langle h\rangle$ is nearly linear in $n$, and the relaxed energy adds $-\tfrac12|K_{\rm eff}|n^2$. The maximum of $W$ lies on the straight line joining the two states at the kink, with populations near zero and $n_t=0.9964$. At $n=\tfrac12$ the energy curve is above that line by

$$\tfrac12|K_{\rm eff}|\,n(n_t-n)=\tfrac12(1.0)(0.5)(0.4964)=0.124\ \text{eV}.$$

There is also a self-consistent state with $n=\tfrac12$. Equation (11), with $K_{\rm eff}$ for $K$, gives its branch a curvature of $-1451/(1-1451)=+1.001$ per eV. The branch is convex, so by (7) the state is not a stable minimum. Concavity belongs to minima, not to every solution of the self-consistent equations.

The target 0.9951 also lies inside the jump, since it is slightly below 0.9964. Joint minimisation at each $V$ therefore misses it, even though it describes a nearly full trap. The remedy is to change the order of the operations: hold the nuclei fixed, maximise over $V$, and only then minimise over the nuclei. At fixed $q$ the lattice merely adds $-2E_Rq$ to $\lambda$, the self-repulsion is still $K>0$, and the maximisation succeeds. The constrained energy is then $0.9554+E_R(q^2-2qN_c)$, which is lowest at $q=N_c$:

$$0.9554-(0.9951)^2=-0.035\ \text{eV}.$$

On this grid the result is 46 meV below the silicon level, in keeping with the small positive $V$ at the kink. Correcting the trap level for the grid error reduces the difference to about 26 meV.

The barrier and masses are rough values for (100) silicon and SiO$_2$, while the trap depth, $K$ and $E_R$ are chosen parameters. The potential $V^*$ is a multiplier, not an applied voltage. To shift the trap by as much, a uniform oxide field would have to be $1.454\ \text{V}/1.0\ \text{nm}=14.5$ MV/cm, above a rough breakdown field of 10 MV/cm. With $K=0$ the equivalent field would be 4.6 MV/cm, so about two thirds of the first figure comes from the term $\tfrac12Kn^2$. This share depends on the form chosen: with $-\tfrac12Kn(1-n)$ instead, $V^*$ is $-0.954$ eV, the equivalent field is 9.5 MV/cm, and about half of it comes from $K$. The model also assumes flat bands, which a gate bias generally removes: an oxide field of 5 MV/cm shifts a trap at this distance by 0.5 eV. If the silicon stayed flat, the potential for half transfer would shift by about the same amount; bending of the silicon bands moves the silicon level and changes this. $V^*$ need not shift by the same amount, because the target of 0.9951 also limits how much of the electron may lie outside the region, and the field changes the tails of the trap state. The classical image energy at the silicon interface, also omitted, is about 46 meV, and a metal gate would add to it. It is attractive for an electron in the oxide, so it would lower the trap further, by at least as much as the calculated difference between the relaxed trap and silicon. That difference rests on the chosen trap depth, $K$ and $E_R$: lowering $E_R$ by 0.05 eV would already reverse its sign. The model therefore cannot decide which of the two is lower in a real oxide. Doubling the silicon box changes $V^*$ by 3.6 meV. At 300 K, $k_BT=26$ meV is close to the 33 meV spacing of the lowest silicon levels, so thermal excitation above the lowest level would not be negligible, whereas the example uses the ground state. In particular, the sharp transfer described for $K=0$ would be spread over several $k_BT$, far more than the tunnel splitting. The remaining values are in the numerical output.

## Calculated quantities

```
silicon box, oxide thickness: 6.0, 2.5 nm
masses Si, oxide: 0.92, 0.50 m_e; barrier 3.1 eV
trap distance, width: 1.0, 0.4 nm; depth 4.2 eV
defect region: 0.5 to 1.5 nm
K = 1.0 eV, E_R = 1.0 eV, K_eff = -1.0 eV
silicon ground level: 0.0110 eV
isolated trap level: 0.4605 eV
target N_c (isolated trap population): 0.99511
population at V = 0, fixed nuclei: 2.24e-07
FIXED NUCLEI
  V = -1.8544 eV: N = 0.99625, W = 0.95505 eV
  V = -1.6544 eV: N = 0.99600, W = 0.95525 eV
  V = -1.4544 eV: N = 0.99511, W = 0.95539 eV
  V = -1.2544 eV: N = 0.80262, W = 0.93679 eV
  V = -1.0544 eV: N = 0.60281, W = 0.87831 eV
V from maximisation: -1.45442 eV
V from constraint root: -1.45442 eV
maximum of W: 0.955394 eV
direct constrained energy: 0.955394 eV
lam at target: -0.45931 eV; at half transfer: -0.45153 eV
curvature at maximum, frozen: -0.1304 per eV
curvature at maximum, coupled: -0.1154 per eV
V at half transfer: -0.95153 eV
curvature at half, frozen: -1451 per eV
curvature at half, coupled: -0.99931 per eV
Newton V from half, frozen: -0.95187 eV
Newton V from half, coupled: -1.44698 eV
RELAXING NUCLEI
kink at V = 0.04649 eV
population on trap side of kink: 0.99636
population on silicon side of kink: 1.98e-07
target 0.5: maximum of W = -0.01229 eV
target 0.5: constrained energy = 0.11155 eV
target 0.5: gap = 0.12384 eV
curvature of unstable branch at N = 0.5: 1.00069 per eV
NEGLECTED EFFECTS
tunnel splitting at half transfer: 0.3416 meV
kT at 300 K: 25.85 meV
silicon subband spacing: 32.85 meV
image energy at trap: 46.2 meV
V change for 12 nm box: -3.641 meV
field equivalent of V: 14.54 MV/cm
rough breakdown field: 10 MV/cm
SiO MOLECULE, LDA/6-31G
bond length: 1.51 angstrom
  V = -2.7211 eV: Si population = 13.75155
  V = -0.1361 eV: Si population = 13.52773
  V = 0.0000 eV: Si population = 13.51603
  V = 0.1361 eV: Si population = 13.50435
  V = 2.7211 eV: Si population = 13.28577
slope of W + V N_c at V = 0: 13.51603 electrons
curvature, separate SCF runs: -0.08592 per eV
curvature, coupled response: -0.08592 per eV
curvature, frozen potential: -0.29613 per eV
```
